# The dipolar surface phonon of a small GaAs sphere: a numerical check

```python
"""
Dipolar surface phonon of a small undoped GaAs sphere in vacuum.
Result under test: eps(E) = -2 at the mode, with
    eps(E) = eps_inf (E_L^2 - E^2) / (E_T^2 - E^2),
so  E_F^2 = (eps_inf E_L^2 + 2 E_T^2) / (eps_inf + 2),  E_T < E_F < E_L.
E_T, E_L: bulk transverse and longitudinal phonon energies (meV)
eps_inf : relative permittivity well above the phonon energies
E_F     : dipolar surface phonon energy (meV)
Independent roads: a finite-element radial eigenproblem, the full Maxwell
matching condition, and a numerical search for the absorption peak.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

# Rough typical room-temperature values for GaAs, and the chosen sphere
E_T, E_L, eps_inf = 33.2, 36.2, 10.9
radius = 20.0            # nm
damping = 0.3            # meV, rough
shell_thickness, eps_shell = 2.0, 3.0   # nm, rough oxide permittivity
lattice_constant = 0.565                # nm
zone_edge_drop = 6.0     # meV, rough fall of the LO branch to the zone edge
cooling_rise = 0.4       # meV, rough rise of both energies on cooling
mass_ratio = 0.067       # electron effective mass / free mass

hbar_c = const.hbar * const.c / const.e * 1e12    # meV nm


def permittivity(energy, gamma=0.0):
    lattice = (E_L**2 - E_T**2) / (E_T**2 - energy**2 - 1j * gamma * energy)
    return eps_inf * (1 + lattice)


def mode_energy(s, low=E_T, high=E_L):
    """Energy at which the undamped permittivity equals -s."""
    return np.sqrt((eps_inf * high**2 + s * low**2) / (eps_inf + s))


E_F = mode_energy(2.0)
eps_static = permittivity(0.0).real
E_F_static_form = E_T * np.sqrt((eps_static + 2) / (eps_inf + 2))
assert abs(E_F_static_form - E_F) < 1e-10
assert E_T < E_F < E_L

# Sign and monotonic rise of the permittivity
window = permittivity(np.linspace(E_T + 1e-3, E_L - 1e-3, 4000)).real
below = permittivity(np.linspace(0, E_T - 1e-3, 4000)).real
above = permittivity(np.linspace(E_L + 1e-3, 500, 4000)).real
assert np.all(np.diff(window) > 0) and window[0] < -2 < window[-1] < 0
assert below.min() > 0 and above.min() > 0

# Finite elements in t = ln(r/R) for potential f(r) cos(theta):
# stationary integral of eps * exp(t) * (f_t^2 + 2 f^2) dt
t_shell = np.log(1 + shell_thickness / radius)
t_far = np.log(50.0)
nodes = np.concatenate([np.linspace(-t_far, 0, 251),
                        np.linspace(0, t_shell, 13)[1:],
                        np.linspace(t_shell, t_far, 251)[1:]])


def surface_mode(eps_layer):
    """Modes strictly between E_T and E_L; the layer covers the sphere."""
    n = len(nodes)
    inside, outside = np.zeros((n, n)), np.zeros((n, n))
    for i in range(n - 1):
        h = nodes[i + 1] - nodes[i]
        mid = 0.5 * (nodes[i] + nodes[i + 1])
        element = np.exp(mid) * (np.array([[1, -1], [-1, 1]]) / h
                                 + 2 * h / 6 * np.array([[2, 1], [1, 2]]))
        if mid < 0:
            inside[i:i + 2, i:i + 2] += element
        else:
            factor = eps_layer if mid < t_shell else 1.0
            outside[i:i + 2, i:i + 2] += factor * element
    inside, outside = inside[:-1, :-1], outside[:-1, :-1]   # f = 0 far away
    values, vectors = eigh(E_T**2 * outside + eps_inf * E_L**2 * inside,
                           outside + eps_inf * inside)
    between = np.where((values > E_T**2 + 1e-4)
                       & (values < E_L**2 - 1e-4))[0]
    assert len(between) == 1
    f = vectors[:, between[0]]
    ratio = (f @ outside @ f) / (f @ inside @ f)
    return np.sqrt(values[between[0]]), f, ratio


E_fem, f_mode, field_ratio = surface_mode(1.0)
eps_fem = permittivity(E_fem).real
# Tolerances cover the element size and the cut-offs at R/50 and 50 R
assert abs(E_fem - E_F) < 1e-3
assert abs(eps_fem + 2) < 3e-3 and abs(field_ratio - 2) < 3e-3
r = np.exp(nodes[:-1])
inner = (r > 0.2) & (r <= 1)
outer = (r >= 1) & (r < 5)
slope_in = f_mode[inner] / r[inner]
dipole_out = f_mode[outer] * r[outer]**2
assert np.ptp(slope_in) < 5e-3 * abs(slope_in.mean())
assert np.ptp(dipole_out) < 5e-3 * abs(dipole_out.mean())

# Oxide shell: potential A r + B / r^2 in the shell, vacuum outside
core_fraction = (radius / (radius + shell_thickness))**3
a_over_b = 2 * (eps_shell - 1) / (eps_shell + 2) * core_fraction
eps_needed = eps_shell * (a_over_b - 2) / (a_over_b + 1)
E_shell = mode_energy(-eps_needed)
E_shell_fem = surface_mode(eps_shell)[0]
assert abs(E_shell - E_shell_fem) < 1e-3

# Absorption of the damped sphere in a uniform driving field


def absorption(energy):
    eps = permittivity(energy, damping)
    return energy * ((eps - 1) / (eps + 2)).imag


peak = minimize_scalar(lambda e: -absorption(e), bounds=(E_T, E_L + 1),
                       method="bounded", options={"xatol": 1e-8}).x
half = absorption(peak) / 2
width = (brentq(lambda e: absorption(e) - half, peak, peak + 1)
         - brentq(lambda e: absorption(e) - half, peak - 1, peak))
assert abs(peak - E_F) < 1e-4 and abs(width - damping) < 1e-4

# Full Maxwell matching for the electric dipole mode (outgoing wave)
mp.mp.dps = 40


def maxwell_root(size):
    def mismatch(energy):
        eps = eps_inf * (E_L**2 - energy**2) / (E_T**2 - energy**2)
        m = mp.sqrt(eps)
        x = energy * size / hbar_c
        z = m * x
        j1 = mp.sin(z) / z**2 - mp.cos(z) / z
        d_zj1 = mp.cos(z) / z - mp.sin(z) / z**2 + mp.sin(z)
        h1 = -mp.exp(1j * x) * (x + 1j) / x**2
        d_xh1 = mp.exp(1j * x) * (-1j + 1 / x + 1j / x**2)
        return (eps * j1 * d_xh1 - h1 * d_zj1) * 3 * x / (1j * m)
    start = mp.mpf(float(E_F))
    return mp.findroot(mismatch, (start, start + mp.mpf("1e-4")))


E_F_precise = mp.sqrt((mp.mpf(eps_inf) * mp.mpf(E_L)**2 + 2 * mp.mpf(E_T)**2)
                      / (mp.mpf(eps_inf) + 2))
shift_small = float(mp.re(maxwell_root(radius) - E_F_precise))
shift_double = float(mp.re(maxwell_root(2 * radius) - E_F_precise))
root_large = maxwell_root(1000.0)
shift_large = float(mp.re(root_large - E_F_precise))
radiative_width = -2 * float(mp.im(root_large))
assert abs(shift_small) < 1e-4 and shift_small < 0
assert abs(shift_double / shift_small - 4) < 0.01   # vanishes as R^2
assert radiative_width > 0


def dispersion_drop(size):
    return zone_edge_drop * np.sin(np.pi / size * lattice_constant / 4)**2


def doped_modes(density_cm3):
    """Both roots of eps = -2 with a bulk Drude term added.

    The discrete electron levels of the sphere are ignored. They can change
    even the sign of the one-electron shift. At 1e18 cm^-3 a 20 nm sphere
    holds only about 34 electrons, with level spacings comparable to the
    phonon energies, and its strongest line can lie roughly 10 meV above
    the upper root.
    """
    plasma = (const.hbar / const.e * 1e3)**2 * density_cm3 * 1e6 * const.e**2
    plasma /= const.epsilon_0 * eps_inf * mass_ratio * const.m_e
    squares = np.roots([eps_inf + 2,
                        -(eps_inf * (E_L**2 + plasma) + 2 * E_T**2),
                        eps_inf * plasma * E_T**2])
    energies = np.sort(np.sqrt(squares))
    check = permittivity(energies).real - eps_inf * plasma / energies**2
    assert np.allclose(check, -2, atol=1e-6)
    return energies


one_electron = 1 / (4 / 3 * np.pi * (radius * 1e-7)**3)
E_one = doped_modes(one_electron)[1]
E_doped = doped_modes(1e18)
assert E_doped[0] < E_T and E_doped[1] > E_L
E_cold = mode_energy(2.0, E_T + cooling_rise, E_L + cooling_rise)
wavelength_um = 2 * np.pi * hbar_c / E_F * 1e-3
wavenumber = 1e4 / wavelength_um

print(f"Input transverse energy E_T: {E_T:.1f} meV")
print(f"Input longitudinal energy E_L: {E_L:.1f} meV")
print(f"Input eps_inf: {eps_inf:.1f} (no unit)")
print(f"Input sphere radius: {radius:.0f} nm")
print(f"Static permittivity eps(0): {eps_static:.2f} (no unit)")
print(f"E_T squared: {E_T**2:.2f} meV^2")
print(f"E_L squared: {E_L**2:.2f} meV^2")
print(f"Weight of E_L squared: {eps_inf / (eps_inf + 2):.4f} (no unit)")
print(f"Weight of E_T squared: {2 / (eps_inf + 2):.4f} (no unit)")
print(f"E_F squared: {E_F**2:.2f} meV^2")
print(f"Surface phonon energy E_F: {E_F:.3f} meV")
print(f"Surface phonon wavenumber: {wavenumber:.1f} cm^-1")
print(f"E_F - E_T: {E_F - E_T:.3f} meV")
print(f"E_L - E_F: {E_L - E_F:.3f} meV")
print(f"Finite-element mode energy: {E_fem:.3f} meV")
print(f"Permittivity at that energy: {eps_fem:.3f} (no unit)")
print(f"Field integral outside/inside: {field_ratio:.3f} (no unit)")
print(f"Vacuum wavelength at E_F: {wavelength_um:.1f} um")
print(f"2 pi R / wavelength: {E_F * radius / hbar_c:.5f} (no unit)")
print(f"Retardation shift, R = 20 nm: {shift_small:.1e} meV")
print(f"Retardation shift, R = 1000 nm: {shift_large:.4f} meV")
print(f"Radiative width, R = 1000 nm: {radiative_width:.4f} meV")
print(f"Input damping: {damping:.1f} meV")
print(f"Absorption peak with damping: {peak:.3f} meV")
print(f"Absorption full width at half height: {width:.3f} meV")
print(f"Input LO drop to zone edge: {zone_edge_drop:.1f} meV")
print(f"Input lattice constant: {lattice_constant:.3f} nm")
print(f"LO dispersion drop, R = 20 nm: {dispersion_drop(radius):.4f} meV")
print(f"LO dispersion drop, R = 3 nm: {dispersion_drop(3.0):.2f} meV")
print(f"Input rise of E_T and E_L on cooling: {cooling_rise:.1f} meV")
print(f"Shift of E_F on cooling: {E_cold - E_F:.2f} meV")
print(f"Input oxide shell thickness: {shell_thickness:.0f} nm")
print(f"Input oxide permittivity: {eps_shell:.1f} (no unit)")
print(f"Core permittivity needed with shell: {eps_needed:.3f} (no unit)")
print(f"Shift of E_F by oxide shell: {E_shell - E_F:.3f} meV")
print(f"Input electron mass ratio: {mass_ratio:.3f} (no unit)")
print(f"Density for one electron in sphere: {one_electron:.2e} cm^-3")
print(f"Shift of E_F by one electron (Drude, levels ignored): {E_one - E_F:.3f} meV")
print(f"Lower coupled mode at 1e18 cm^-3 (Drude, levels ignored): {E_doped[0]:.1f} meV")
print(f"Upper coupled mode at 1e18 cm^-3 (Drude, levels ignored): {E_doped[1]:.1f} meV")
print("checks complete")
```

Running it gives:

```
Input transverse energy E_T: 33.2 meV
Input longitudinal energy E_L: 36.2 meV
Input eps_inf: 10.9 (no unit)
Input sphere radius: 20 nm
Static permittivity eps(0): 12.96 (no unit)
E_T squared: 1102.24 meV^2
E_L squared: 1310.44 meV^2
Weight of E_L squared: 0.8450 (no unit)
Weight of E_T squared: 0.1550 (no unit)
E_F squared: 1278.16 meV^2
Surface phonon energy E_F: 35.751 meV
Surface phonon wavenumber: 288.4 cm^-1
E_F - E_T: 2.551 meV
E_L - E_F: 0.449 meV
Finite-element mode energy: 35.751 meV
Permittivity at that energy: -2.000 (no unit)
Field integral outside/inside: 2.000 (no unit)
Vacuum wavelength at E_F: 34.7 um
2 pi R / wavelength: 0.00362 (no unit)
Retardation shift, R = 20 nm: -6.0e-06 meV
Retardation shift, R = 1000 nm: -0.0151 meV
Radiative width, R = 1000 nm: 0.0047 meV
Input damping: 0.3 meV
Absorption peak with damping: 35.751 meV
Absorption full width at half height: 0.300 meV
Input LO drop to zone edge: 6.0 meV
Input lattice constant: 0.565 nm
LO dispersion drop, R = 20 nm: 0.0030 meV
LO dispersion drop, R = 3 nm: 0.13 meV
Input rise of E_T and E_L on cooling: 0.4 meV
Shift of E_F on cooling: 0.40 meV
Input oxide shell thickness: 2 nm
Input oxide permittivity: 3.0 (no unit)
Core permittivity needed with shell: -2.621 (no unit)
Shift of E_F by oxide shell: -0.113 meV
Input electron mass ratio: 0.067 (no unit)
Density for one electron in sphere: 2.98e+16 cm^-3
Shift of E_F by one electron (Drude, levels ignored): 0.095 meV
Lower coupled mode at 1e18 cm^-3 (Drude, levels ignored): 29.7 meV
Upper coupled mode at 1e18 cm^-3 (Drude, levels ignored): 44.6 meV
checks complete
```
